\section*{Exponential segregation profile of a quantum well}

\subsection*{Statement}

A zinc-blende well of $N$ monolayers is grown along $[001]$ and capped. One monolayer is one cation plane with its anion plane, and layers are counted from $n=1$ at the bottom of the well. The deposited cation flux has indium fraction $x_0$ for $1\le n\le N$ and zero afterwards. When a new monolayer is added, a constant fraction $R$ of the surface indium, $0<R<1$, moves up into it by exchange with gallium, and the rest is buried for good. There is no indium on the surface at the start, and none desorbs. The buried composition is then
\begin{equation}
x_n=\begin{cases}x_0\,(1-R^n), & 1\le n\le N,\\[2pt] x_0\,(1-R^N)\,R^{\,n-N}, & n>N.\end{cases}
\label{eq:profile}
\end{equation}
With the cubic lattice constant $a$ taken as uniform through the stack, the tail beyond layer $N$ decays over the segregation length
\begin{equation}
L=-\frac{d}{\ln R},\qquad d=\frac a2 ,
\label{eq:length}
\end{equation}
where $d$ is the monolayer spacing.

The example is a model InGaAs/GaAs well with $N=10$, $x_0=0.15$, an assumed $R=0.8$ and an assumed $a=0.56\,\mathrm{nm}$. It has $x_N=0.134$ and $L=1.25\,\mathrm{nm}$.

\subsection*{A wrong attempt}

\textbf{This derivation is wrong.} Each monolayer of the cap multiplies the indium fraction by $R$. One monolayer raises the surface by one lattice constant, so the decay length $L_{\mathrm w}$ obeys
\begin{equation}
e^{-a/L_{\mathrm w}}=R \quad\text{(wrong)}.
\label{eq:fault}
\end{equation}
At height $h$ above layer $N$ the composition would therefore be
\begin{equation}
x_{\mathrm w}(h)=x_N\,e^{-h/L_{\mathrm w}},\qquad L_{\mathrm w}=-\frac{a}{\ln R}=2.51\,\mathrm{nm}\quad\text{(wrong)}.
\label{eq:wrong}
\end{equation}

\subsection*{The symptom}

Indium is conserved, so the tail must hold what the well lacks. By \eqref{eq:profile} the well lacks
\begin{equation}
D=\sum_{n=1}^{N}(x_0-x_n)=x_0\sum_{n=1}^{N}R^n=x_N\,\frac{R}{1-R},
\label{eq:deficit}
\end{equation}
counted in full monolayers of indium. The cation planes of the cap lie at $h=ma/2$ with $m=1,2,\dots$, where \eqref{eq:wrong} gives $x_N R^{m/2}$. For a cap thick enough to hold the whole tail, the sum is
\begin{equation}
\sum_{m=1}^{\infty}x_N R^{m/2}=x_N\,\frac{\sqrt R}{1-\sqrt R}=D\left(1+\frac{1}{\sqrt R}\right)>D .
\label{eq:excess}
\end{equation}
The wrong profile contains more indium than was deposited: 2.10 monolayers in the example, against $Nx_0=1.50$.

\subsection*{The faulty line}

The fault is in \eqref{eq:fault}. The factor $R$ belongs to one monolayer, but the height $a$ belongs to two. A cubic cell contains four cations, and a $(001)$ cation plane has two cations per area $a^2$. A height $a$ therefore spans two equally spaced cation planes, and $d=a/2$.

\subsection*{Mended derivation}

Let $s_n$ be the indium fraction of the surface layer after monolayer $n$ has been added, with $s_0=0$. Indium carried up and indium deposited add:
\begin{equation}
s_n=\begin{cases}R\,s_{n-1}+x_0, & 1\le n\le N,\\ R\,s_{n-1}, & n>N.\end{cases}
\label{eq:recursion}
\end{equation}
When the next monolayer covers layer $n$, the part $R\,s_n$ leaves it, so that
\begin{equation}
x_n=(1-R)\,s_n .
\label{eq:buried}
\end{equation}
Within the well, iteration of \eqref{eq:recursion} gives a geometric sum,
\begin{equation}
s_n=x_0\sum_{j=0}^{n-1}R^j=x_0\,\frac{1-R^n}{1-R},\qquad 1\le n\le N.
\end{equation}
Beyond the well, $s_n=s_N R^{\,n-N}$. Inserting both into \eqref{eq:buried} proves \eqref{eq:profile}. The surface layer can hold this indium if $s_n\le 1$; the largest value is $s_N$, which is 0.669 in the example.

Layer $n$ lies at $z_n=nd$, so $n-N=(z_n-z_N)/d$ and
\begin{equation}
\frac{x_n}{x_N}=R^{\,(z_n-z_N)/d}=\exp\!\left[\frac{(z_n-z_N)\ln R}{d}\right]=e^{-(z_n-z_N)/L},\qquad n\ge N .
\end{equation}
This proves \eqref{eq:length}. The length is positive because $\ln R<0$.

\subsection*{Size of the error}

The ratio $L_{\mathrm w}/L=a/d=2$ does not depend on $R$. In the example the segregation length is 1.25 nm, and the slip turns it into 2.51 nm. At the cation plane $m$ layers above the well, the wrong composition is too large by the factor $R^{-m/2}$. For $m=10$ the correct value is 0.0144, while the wrong profile gives 0.0439. By \eqref{eq:deficit} and \eqref{eq:excess} the surplus indium is
\begin{equation}
\frac{D}{\sqrt R}=x_N\,\frac{\sqrt R}{1-R}=0.599\ \text{monolayers},
\end{equation}
or 39.9\,\% of the amount deposited.